**Hydroxyl loss and alumina growth per cycle**

The program examines the balance 3a = m + h, where a is the aluminium added per cycle, m the methyl density at saturation and h the hydroxyls consumed, all in nm⁻². At fixed m, three lost hydroxyls cost one aluminium. It asserts that the surface reactions have this single linear invariant, and that event-by-event simulations with different reaction weights reach the predicted aluminium count to within one atom per 400 nm² patch. Removing 600 hydroxyls from the patch removes 200 aluminium atoms; runs without dissociation on oxide bridges show a case where the balance is met and one where too few hydroxyls prevent methyl saturation. The integrated condensation law is asserted against direct integration of its rate equation, and its approximate slopes against finite differences. With the chosen model parameters, growth falls from 0.113 nm per cycle at 473 K to 0.095 nm at 573 K with no aluminium desorption. The methane share of the trimethylaluminium pulse falls from 0.58 to 0.51, whereas the same aluminium loss by desorption at fixed h would raise it to 0.69.

## Verification by program

```python
"""
Alumina growth per cycle from trimethylaluminium (TMA) and water.
Result under test: 3*a = m + h, so at fixed m three lost hydroxyls cost one Al.
  a : aluminium added per cycle (nm^-2)
  m : methyl groups on the surface at saturation (nm^-2)
  h : surface hydroxyls consumed by the TMA pulse (nm^-2)
Temperature enters through hydroxyl condensation during the purge:
  dh/dt = -nu*h*exp(-(E0 - b*h)/(k*T)), with no aluminium desorption.
The condensation parameters are round model values, not measured barriers.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

K_EV = const.k / const.e            # Boltzmann constant, eV/K
METHYL = 5.0                        # saturated methyl density, nm^-2
DENSITY = 3.0                       # film density, g/cm3
H_START = 9.0                       # hydroxyls just after water pulse, nm^-2
E0, B = 2.50, 0.15                  # eV and eV nm^2
NU, PURGE = 1.0e13, 10.0            # 1/s and s
MOLAR_MASS = 2 * 26.9815 + 3 * 15.999   # Al2O3, g/mol
AREA = 400                          # simulated patch, nm^2


def tma_pulse(hydroxyls, methyl_cap, weights, seed):
    """Play single surface events until none is possible.
    weights: exchange with OH, dissociation on a bridge, second exchange.
    Returns counts of Al, methyl, unreacted OH and methane."""
    rng = random.Random(seed)
    aluminium = methyl = methane = 0
    while True:
        room = methyl_cap - methyl
        possible = [hydroxyls > 0 and room >= 2,
                    room >= 3,
                    hydroxyls > 0 and methyl > 0]
        active = [w if ok else 0.0 for w, ok in zip(weights, possible)]
        if sum(active) == 0:
            return aluminium, methyl, hydroxyls, methane
        event = rng.choices((0, 1, 2), weights=active)[0]
        if event == 0:
            aluminium += 1
            methyl += 2
            hydroxyls -= 1
            methane += 1
        elif event == 1:
            aluminium += 1
            methyl += 3
        else:
            methyl -= 1
            hydroxyls -= 1
            methane += 1


def hydroxyl_density(temp, time=PURGE, start=H_START):
    """Hydroxyls left after the purge, from the integrated rate law."""
    c = B / (K_EV * temp)
    target = exp1(c * start) + NU * time * np.exp(-E0 / (K_EV * temp))
    return brentq(lambda h: np.log(exp1(c * h)) - np.log(target),
                  0.01, start, xtol=1e-13)


def hydroxyl_by_integration(temp):
    """The same density by direct integration of the rate equation."""
    def rate(_, h):
        return -NU * h * np.exp(-(E0 - B * h) / (K_EV * temp))
    run = solve_ivp(rate, (0.0, PURGE), [H_START], method="Radau",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[0, -1]


def aluminium_density(h, m=METHYL):
    return (m + h) / 3


def thickness_nm(a, density=DENSITY):
    grams_per_cm2 = a * 1e14 * MOLAR_MASS / (2 * const.N_A)
    return grams_per_cm2 / density * 1e7


# Conserved combination of (Al, methyl, hydroxyl) under the surface reactions
reactions = [[1, 2, -1], [1, 3, 0], [0, -1, -1]]
null = sp.Matrix(reactions).nullspace()
assert len(null) == 1
invariant = list(null[0] / null[0][2])
assert invariant == [3, -1, 1]
assert len(sp.Matrix(reactions + [[0, -1, 0]]).nullspace()) == 0
assert len(sp.Matrix(reactions + [[-1, -3, 0]]).nullspace()) == 1

# Water uptake of a closed cycle from carbon and hydrogen balance
water, methane_total = sp.symbols("water methane_total")
cycle = sp.solve([3 - methane_total, 9 + 2 * water - 4 * methane_total],
                 [water, methane_total])
oxygen_per_al = float(cycle[water])

# Event simulation: the end point must not depend on the channel weights
cap = round(METHYL * AREA)
largest_error = 0.0
for temp in (473.0, 573.0):
    n_oh = round(hydroxyl_density(temp) * AREA)
    for seed, weights in enumerate([(1, 1, 1), (10, 1, 1),
                                    (1, 10, 1), (1, 1, 10)]):
        al, me, left, gas = tma_pulse(n_oh, cap, weights, seed)
        assert left == 0
        error = abs(al - (cap + n_oh) / 3)
        largest_error = max(largest_error, error)
        assert error < 1.0
        surface_water = me + (n_oh - me) / 2
        assert abs(surface_water - oxygen_per_al * al) < 1e-9

n_high = round(hydroxyl_density(473.0) * AREA)
al_before = tma_pulse(n_high, cap, (1, 1, 1), 11)[0]
al_after = tma_pulse(n_high - 600, cap, (1, 1, 1), 12)[0]
al_lost = al_before - al_after
assert abs(al_lost - 200) <= 1

# No dissociation on bridges: enough hydroxyls, then too few
slow_second = (1.0, 0.0, 1e-6)
al_rich = tma_pulse(2000, cap, slow_second, 21)[0]
assert abs(al_rich - (cap + 2000) / 3) < 1.0
al_poor = tma_pulse(600, cap, (1, 0, 0), 22)[0]
al_poorer = tma_pulse(300, cap, (1, 0, 0), 23)[0]
balance_poor = (cap + 600) / 3
assert al_poor < 0.8 * balance_poor
assert al_poor - al_poorer == 300

# Condensation kinetics: integrated law, its simple form (for b*h >> k*T and
# a purge that has erased the starting density) and the slopes of that form
temps = (423.0, 473.0, 523.0, 573.0)
h_values = [hydroxyl_density(t) for t in temps]
for temp, h in zip(temps, h_values):
    assert abs(hydroxyl_by_integration(temp) / h - 1) < 1e-5
assert all(x > y for x, y in zip(h_values, h_values[1:]))


def log_factor(temp, h):
    return np.log(NU * PURGE * B * h / (K_EV * temp))


def simple_density(temp):
    return brentq(lambda h: B * h + K_EV * temp * log_factor(temp, h) - E0,
                  0.1, 20.0)


slopes = {}
for temp in (473.0, 573.0):
    h = hydroxyl_density(temp)
    assert abs(simple_density(temp) - h) < 0.05
    stiffness = B + K_EV * temp / h
    slope_t = -K_EV * (log_factor(temp, h) - 1) / stiffness
    slope_log = -K_EV * temp / stiffness
    numeric_t = (hydroxyl_density(temp + 0.5)
                 - hydroxyl_density(temp - 0.5))
    d = 0.01
    numeric_log = (hydroxyl_density(temp, PURGE * np.exp(d))
                   - hydroxyl_density(temp, PURGE * np.exp(-d))) / (2 * d)
    assert abs(slope_t / numeric_t - 1) < 0.02
    assert abs(slope_log / numeric_log - 1) < 0.02
    slopes[temp] = (slope_t, numeric_t)

# Same aluminium loss by two causes: methane share of the TMA pulse
h_cold, h_hot = h_values[1], h_values[3]
a_cold, a_hot = aluminium_density(h_cold), aluminium_density(h_hot)
m_desorbed = 3 * a_hot - h_cold


def simulated_share(h, m, seed):
    _, me, _, gas = tma_pulse(round(h * AREA), round(m * AREA),
                              (1, 1, 1), seed)
    return gas / (gas + me)


share_cold = simulated_share(h_cold, METHYL, 31)
share_hot = simulated_share(h_hot, METHYL, 32)
share_desorbed = simulated_share(h_cold, m_desorbed, 33)
for share, h, a in ((share_cold, h_cold, a_cold), (share_hot, h_hot, a_hot),
                    (share_desorbed, h_cold, a_hot)):
    assert abs(share - h / (3 * a)) < 0.002
assert share_hot < share_cold < share_desorbed

# Sizes of neglected effects
g_cold, g_hot = thickness_nm(a_cold), thickness_nm(a_hot)
h_long = hydroxyl_density(473.0, 10 * PURGE)
start_shift = hydroxyl_density(473.0, start=8.5) - h_cold
methyl_radius = 0.20
close_packed = 1 / (2 * np.sqrt(3) * methyl_radius**2)
loss_barrier = 2.0
methyl_loss = 1 - np.exp(-NU * 1.0 * np.exp(-loss_barrier / (K_EV * 573.0)))

print("INPUTS (rough typical or round model values)")
print(f"saturated methyl density m = {METHYL:.1f} nm^-2")
print(f"film density = {DENSITY:.1f} g/cm3")
print(f"molar mass Al2O3 = {MOLAR_MASS:.2f} g/mol")
print(f"hydroxyls after water pulse = {H_START:.1f} nm^-2")
print(f"E0 = {E0:.2f} eV, b = {B:.2f} eV nm^2")
print(f"nu = {NU:.0e} 1/s, purge = {PURGE:.0f} s")
print("BALANCE")
print("invariant weights (Al, methyl, OH) =", *invariant)
print(f"oxygen per aluminium = {oxygen_per_al:.2f}")
print(f"patch = {AREA} nm^2, methyl cap = {cap}")
print(f"largest simulation error = {largest_error:.2f} Al per patch")
print(f"600 OH removed: Al lost = {al_lost}")
print(f"no dissociation, 2000 OH: Al = {al_rich}")
print(f"no dissociation, 600 OH: Al = {al_poor}")
print(f"  saturated balance would give {balance_poor:.0f}")
print(f"no dissociation, 300 OH: Al = {al_poorer}")
print("TEMPERATURE: T(K)  h(nm^-2)  a(nm^-2)  g(nm)  methane share")
for temp, h in zip(temps, h_values):
    a = aluminium_density(h)
    print(f"{temp:.0f}  {h:.3f}  {a:.3f}  {thickness_nm(a):.4f}"
          f"  {h / (3 * a):.3f}")
for temp in (473.0, 573.0):
    print(f"{temp:.0f} K: kT = {K_EV * temp:.5f} eV, "
          f"L = {log_factor(temp, hydroxyl_density(temp)):.2f}")
    print(f"  simple-law h = {simple_density(temp):.3f} nm^-2")
    print(f"  dh/dT simple, full = {slopes[temp][0]:.5f}, "
          f"{slopes[temp][1]:.5f} nm^-2/K")
print("FROM 473 TO 573 K")
print(f"hydroxyl loss = {h_cold - h_hot:.3f} nm^-2")
print(f"aluminium loss = {a_cold - a_hot:.3f} nm^-2")
print(f"thickness loss = {g_cold - g_hot:.4f} nm per cycle")
print(f"relative growth loss = {100 * (1 - a_hot / a_cold):.1f} %")
print(f"desorption counterpart: m = {m_desorbed:.3f} nm^-2")
print(f"simulated methane share, 473 K = {share_cold:.3f}")
print(f"simulated share, hydroxyl loss = {share_hot:.3f}")
print(f"simulated share, desorption = {share_desorbed:.3f}")
print("NEGLECTED EFFECTS")
print(f"m changed by 0.5 nm^-2: a changes {0.5 / 3:.3f} nm^-2")
print(f"5 % OH unreacted, 473 K: a falls {0.05 * h_cold / 3:.3f} nm^-2")
print(f"density 3.1 g/cm3, 573 K: g = {thickness_nm(a_hot, 3.1):.4f} nm")
print(f"purge 100 s, 473 K: h = {h_long:.3f} nm^-2, "
      f"a = {aluminium_density(h_long):.3f} nm^-2")
print(f"start at 8.5 nm^-2, 473 K: h shifts {start_shift:.5f} nm^-2")
print(f"methyl radius {methyl_radius:.2f} nm: close packing "
      f"{close_packed:.2f} nm^-2")
print(f"methyl lost in 1 s, 573 K, assumed {loss_barrier:.1f} eV: "
      f"{methyl_loss:.1e}")
print("no test failed")
```

Output:

```
INPUTS (rough typical or round model values)
saturated methyl density m = 5.0 nm^-2
film density = 3.0 g/cm3
molar mass Al2O3 = 101.96 g/mol
hydroxyls after water pulse = 9.0 nm^-2
E0 = 2.50 eV, b = 0.15 eV nm^2
nu = 1e+13 1/s, purge = 10 s
BALANCE
invariant weights (Al, methyl, OH) = 3 -1 1
oxygen per aluminium = 1.50
patch = 400 nm^2, methyl cap = 2000
largest simulation error = 0.67 Al per patch
600 OH removed: Al lost = 200
no dissociation, 2000 OH: Al = 1333
no dissociation, 600 OH: Al = 600
  saturated balance would give 867
no dissociation, 300 OH: Al = 300
TEMPERATURE: T(K)  h(nm^-2)  a(nm^-2)  g(nm)  methane share
423  7.974  4.325  0.1220  0.615
473  7.014  4.005  0.1130  0.584
523  6.064  3.688  0.1041  0.548
573  5.132  3.377  0.0953  0.506
473 K: kT = 0.04076 eV, L = 35.49
  simple-law h = 7.023 nm^-2
  dh/dT simple, full = -0.01907, -0.01913 nm^-2/K
573 K: kT = 0.04938 eV, L = 34.98
  simple-law h = 5.150 nm^-2
  dh/dT simple, full = -0.01835, -0.01847 nm^-2/K
FROM 473 TO 573 K
hydroxyl loss = 1.882 nm^-2
aluminium loss = 0.627 nm^-2
thickness loss = 0.0177 nm per cycle
relative growth loss = 15.7 %
desorption counterpart: m = 3.118 nm^-2
simulated methane share, 473 K = 0.584
simulated share, hydroxyl loss = 0.507
simulated share, desorption = 0.693
NEGLECTED EFFECTS
m changed by 0.5 nm^-2: a changes 0.167 nm^-2
5 % OH unreacted, 473 K: a falls 0.117 nm^-2
density 3.1 g/cm3, 573 K: g = 0.0922 nm
purge 100 s, 473 K: h = 6.412 nm^-2, a = 3.804 nm^-2
start at 8.5 nm^-2, 473 K: h shifts -0.00078 nm^-2
methyl radius 0.20 nm: close packing 7.22 nm^-2
methyl lost in 1 s, 573 K, assumed 2.0 eV: 2.6e-05
no test failed
```
